# Melting-Point Shift of Silicon Stressed Parallel to Its Melt Interface: verification in Python

```python
"""
Melting-point lowering of silicon by a uniaxial stress parallel to the melt.

Result under test:  dT = Tm * w / (rho_s * L),   w = sigma^2 / (2 E)
  sigma : stress along the interface, in excess of the melt pressure
  E     : Young modulus along the stress     w : elastic energy per volume
  Tm    : melting point of unstressed solid  L : latent heat per mass
  rho_s, rho_l : densities of solid and melt at the melting point
The interface condition is f_solid + p * v_solid = mu_melt, with f the
Helmholtz energy per mass, v the volume per mass and p the melt pressure.
Material data are rough typical values for silicon near its melting point.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# ---------- inputs (SI) ----------
sigma = 10e6
Tm = 1685.0
molar_mass = 28.0855e-3
latent_molar = 50.2e3
rho_s, rho_l = 2300.0, 2550.0
c11, c12, c44 = 150e9, 58e9, 72e9
cp_difference = -50.0            # melt minus solid, J/(kg K)
surface_energy = 0.4             # solid-melt interface, J/m^2
gradient = 3e3                   # K/m
donor_density = 1e23             # phosphorus in the melt, 1/m^3
segregation = 0.35               # solid/melt concentration ratio
shear_modulus, burgers, taylor = 55e9, 0.384e-9, 0.3
L = latent_molar / molar_mass

# ---------- elasticity from the full stiffness tensor ----------
I3 = np.eye(3)
cubic = np.zeros((3, 3, 3, 3))
for i in range(3):
    cubic[i, i, i, i] = 1.0
C = (c12 * np.einsum('ij,kl->ijkl', I3, I3)
     + c44 * (np.einsum('ik,jl->ijkl', I3, I3)
              + np.einsum('il,jk->ijkl', I3, I3))
     + (c11 - c12 - 2 * c44) * cubic)
compliance = np.linalg.pinv(C.reshape(9, 9), rcond=1e-10)


def strain_from(stress):
    return (compliance @ stress.ravel()).reshape(3, 3)


def elastic_energy(stress):
    """Work of loading per volume, by quadrature over the load fraction."""
    final_strain = strain_from(stress)
    return quad(lambda x: np.sum(x * stress * final_strain), 0, 1)[0]


denominator = (c11 - c12) * (c11 + 2 * c12)
s11, s12, s44 = (c11 + c12) / denominator, -c12 / denominator, 1 / c44


def young(n):
    q = (n[0] * n[1])**2 + (n[1] * n[2])**2 + (n[2] * n[0])**2
    return 1 / (s11 - 2 * (s11 - s12 - s44 / 2) * q)


directions = {name: np.array(v) / np.linalg.norm(v) for name, v in
              {'[100]': (1., 0, 0), '[110]': (1., 1, 0),
               '[111]': (1., 1, 1)}.items()}
for n in directions.values():
    w_tensor = elastic_energy(sigma * np.outer(n, n))
    assert abs(w_tensor / (sigma**2 / (2 * young(n))) - 1) < 1e-9


# ---------- cost of an added layer for different loading devices ----------
E100 = young(directions['[100]'])
w100 = sigma**2 / (2 * E100)
length, width, thick = 0.1, 0.01, 0.01
strain0 = sigma / E100
force = sigma * width * thick


def slab_energy(h, device):
    """Minimum energy of slab plus device; device is 'dead' or a spring
    stiffness in units of the stiffness of the slab."""
    def energy(x):
        e = x * strain0
        crystal = 0.5 * E100 * e**2 * length * width * h
        if device == 'dead':
            return crystal - force * length * e
        k = device * E100 * width * thick / length
        far_end = length * strain0 + force / k
        return crystal + 0.5 * k * (far_end - length * e)**2
    return minimize_scalar(energy, bracket=(0.5, 0.9, 2.0)).fun


def layer_cost(device, d=1e-3):
    change = (slab_energy(thick * (1 + d), device)
              - slab_energy(thick * (1 - d), device))
    return change / (2 * d * thick * length * width)


for device in ('dead', 0.1, 1.0, 10.0, 1000.0):
    # central difference has a relative error of order d^2 = 1e-6
    assert abs(layer_cost(device) / w100 - 1) < 1e-5
dead_total = slab_energy(thick, 'dead') / (length * width * thick)
assert abs(dead_total / w100 + 1) < 1e-8


# ---------- interface condition solved for temperature ----------
# model: linear elastic solid, incompressible melt, no thermal expansion
def melt_minus_solid(theta):
    """Chemical potential difference per mass, theta kelvin below Tm."""
    return quad(lambda t: L / Tm + cp_difference * np.log1p(-t / Tm),
                0, theta)[0]


def temperature_shift(extra_stress, p):
    stress = extra_stress - p * I3
    strain = strain_from(stress)
    solid = (0.5 * np.sum(stress * strain)
             + p * (1 + np.trace(strain))) / rho_s
    theta = brentq(lambda t: melt_minus_solid(t) + p / rho_l - solid,
                   -5, 5, xtol=1e-15, rtol=1e-14)
    return -theta


def lowering(energy_density):
    return Tm * energy_density / (rho_s * L)


shifts = {}
for name, n in directions.items():
    shifts[name] = lowering(sigma**2 / (2 * young(n)))
    for sign, p in itertools.product((1, -1), (0.0, 1e5, 1e7)):
        solved = (temperature_shift(sign * sigma * np.outer(n, n), p)
                  - temperature_shift(0 * I3, p))
        # entropy of melting changes by about 1e-5 over the pressure shift
        assert abs(-solved / shifts[name] - 1) < 1e-4
    assert 0.05e-3 < shifts[name] < 0.3e-3
dT = shifts['[100]']

# pressure slope; solid compressibility enters at relative order 1e-3
slope = Tm * (1 / rho_l - 1 / rho_s) / L
assert abs(temperature_shift(0 * I3, sigma) / (slope * sigma) - 1) < 2e-3
mean_stress_mistake = abs(slope) * sigma / 3

# ---------- neglected effects ----------
biaxial_stress = sigma * np.diag([1.0, 1.0, 0.0])
w_biaxial = elastic_energy(biaxial_stress)
biaxial_modulus = c11 + c12 - 2 * c12**2 / c11
assert abs(w_biaxial / (sigma**2 / biaxial_modulus) - 1) < 1e-9

equal_pressure = dT / abs(slope)
equal_depth = equal_pressure / (rho_l * const.g)
equal_radius = 2 * surface_energy / w100
r1, r2 = equal_radius * (1 - 1e-4), equal_radius * (1 + 1e-4)
area_per_volume = 3 * (r2**2 - r1**2) / (r2**3 - r1**3)
assert abs(lowering(surface_energy * area_per_volume) / dT - 1) < 1e-6

x_melt = donor_density / (rho_l * const.N_A / molar_mass)
solute_shift = const.R * Tm**2 * (1 - segregation) * x_melt / latent_molar


def solute_balance(theta):
    mixing = np.log1p(-x_melt) - np.log1p(-segregation * x_melt)
    return (molar_mass * melt_minus_solid(theta)
            + const.R * (Tm - theta) * mixing)


solute_solved = brentq(solute_balance, 0, 1, xtol=1e-15, rtol=1e-14)
assert abs(solute_solved / solute_shift - 1) < 1e-4

# largest resolved shear stress on {111}<110> slip systems, load on [100]
schmid = 0.0
for plane in itertools.product((1, -1), repeat=3):
    for slip in itertools.product((1, 0, -1), repeat=3):
        if np.dot(slip, slip) == 2 and np.dot(plane, slip) == 0:
            schmid = max(schmid, abs(plane[0] * slip[0]) / np.sqrt(6))
resolved = schmid * sigma
disloc_density = (resolved / (taylor * shear_modulus * burgers))**2
outer = 1 / np.sqrt(disloc_density)
line_energy = (shear_modulus * burgers**2 / (4 * np.pi)
               * np.log(outer / burgers))
# screw line: shear strain b/(2 pi r), integrated over ln r
line_numeric = quad(lambda u: 0.5 * shear_modulus
                    * (burgers / (2 * np.pi * np.exp(u)))**2
                    * 2 * np.pi * np.exp(2 * u),
                    np.log(burgers), np.log(outer), epsabs=0)[0]
assert abs(line_numeric / line_energy - 1) < 1e-8
w_disloc = disloc_density * line_energy

# ---------- printed numbers ----------
atoms = rho_s * const.N_A / molar_mass
print("INPUTS (rough typical values for hot silicon)")
print(f"stress                         {sigma/1e6:.1f} MPa")
print(f"melting point                  {Tm:.0f} K")
print(f"molar mass                     {molar_mass*1e3:.4f} g/mol")
print(f"latent heat                    {latent_molar/1e3:.1f} kJ/mol")
print(f"density, solid                 {rho_s/1e3:.2f} g/cm3")
print(f"density, melt                  {rho_l/1e3:.2f} g/cm3")
print(f"c11, c12, c44                  {c11/1e9:.0f}, {c12/1e9:.0f}, "
      f"{c44/1e9:.0f} GPa")
print(f"heat capacity, melt - solid    {cp_difference:.0f} J/(kg K)")
print("MAIN RESULT")
print(f"latent heat per mass           {L:.4e} J/kg")
print(f"latent heat per solid volume   {rho_s*L:.4e} J/m3")
for name, n in directions.items():
    print(f"{name} Young modulus            {young(n)/1e9:.1f} GPa")
    print(f"{name} elastic energy           "
          f"{sigma**2/(2*young(n)):.1f} J/m3")
    print(f"{name} melting-point lowering   {shifts[name]*1e3:.4f} mK")
print(f"[100] lowering, main result    {dT:.3e} K")
print(f"[100] strain                   {strain0:.3e}")
print(f"elastic energy per atom        {w100/atoms/const.e:.3e} eV")
print(f"latent heat per atom           {rho_s*L/atoms/const.e:.4f} eV")
print(f"ratio of the two               {w100/(rho_s*L):.3e}")
print("LOADING DEVICE")
print(f"layer cost, dead load          {layer_cost('dead'):.1f} J/m3")
print(f"layer cost, stiff spring       {layer_cost(1000.0):.1f} J/m3")
print(f"slab + dead load, total        {dead_total:.1f} J/m3")
print("PRESSURE")
print(f"slope dT/dp                    {slope*1e9:.2f} K/GPa")
print(f"shift, 10 MPa melt pressure    {slope*sigma:.4f} K")
print(f"mistake: sigma/3 as pressure   {mean_stress_mistake:.4f} K")
print(f"mistake / true lowering        {mean_stress_mistake/dT:.0f}")
print("NEGLECTED EFFECTS, [100] CASE")
print(f"temperature gradient           {gradient/1e3:.1f} K/mm")
print(f"interface displacement         {dT/gradient*1e9:.1f} nm")
print(f"biaxial (001) energy           {w_biaxial:.1f} J/m3")
print(f"biaxial (001) lowering         {lowering(w_biaxial)*1e3:.4f} mK")
print(f"equal-shift pressure change    "
      f"{equal_pressure/const.torr:.1f} Torr")
print(f"equal-shift melt depth         {equal_depth*100:.1f} cm")
print(f"interface energy               {surface_energy:.2f} J/m2")
print(f"equal-shift sphere radius      {equal_radius*1e3:.2f} mm")
print(f"phosphorus in melt             {donor_density/1e6:.1e} cm-3")
print(f"segregation coefficient        {segregation:.2f}")
print(f"phosphorus atomic fraction     {x_melt:.3e}")
print(f"phosphorus lowering            {solute_shift*1e3:.3f} mK")
print(f"shear modulus                  {shear_modulus/1e9:.0f} GPa")
print(f"Burgers vector                 {burgers*1e9:.3f} nm")
print(f"Taylor coefficient             {taylor:.1f}")
print(f"largest Schmid factor          {schmid:.3f}")
print(f"resolved shear stress          {resolved/1e6:.2f} MPa")
print(f"Taylor dislocation density     {disloc_density/1e4:.1e} cm-2")
print(f"dislocation energy             {w_disloc:.0f} J/m3")
print(f"dislocation lowering           {lowering(w_disloc)*1e3:.2f} mK")
print("checks complete")
```

Running it gives:

```
INPUTS (rough typical values for hot silicon)
stress                         10.0 MPa
melting point                  1685 K
molar mass                     28.0855 g/mol
latent heat                    50.2 kJ/mol
density, solid                 2.30 g/cm3
density, melt                  2.55 g/cm3
c11, c12, c44                  150, 58, 72 GPa
heat capacity, melt - solid    -50 J/(kg K)
MAIN RESULT
latent heat per mass           1.7874e+06 J/kg
latent heat per solid volume   4.1110e+09 J/m3
[100] Young modulus            117.7 GPa
[100] elastic energy           425.0 J/m3
[100] melting-point lowering   0.1742 mK
[110] Young modulus            153.0 GPa
[110] elastic energy           326.8 J/m3
[110] melting-point lowering   0.1340 mK
[111] Young modulus            170.0 GPa
[111] elastic energy           294.1 J/m3
[111] melting-point lowering   0.1206 mK
[100] lowering, main result    1.742e-04 K
[100] strain                   8.500e-05
elastic energy per atom        5.378e-08 eV
latent heat per atom           0.5203 eV
ratio of the two               1.034e-07
LOADING DEVICE
layer cost, dead load          425.0 J/m3
layer cost, stiff spring       425.0 J/m3
slab + dead load, total        -425.0 J/m3
PRESSURE
slope dT/dp                    -40.18 K/GPa
shift, 10 MPa melt pressure    -0.4018 K
mistake: sigma/3 as pressure   0.1339 K
mistake / true lowering        769
NEGLECTED EFFECTS, [100] CASE
temperature gradient           3.0 K/mm
interface displacement         58.1 nm
biaxial (001) energy           612.9 J/m3
biaxial (001) lowering         0.2512 mK
equal-shift pressure change    32.5 Torr
equal-shift melt depth         17.3 cm
interface energy               0.40 J/m2
equal-shift sphere radius      1.88 mm
phosphorus in melt             1.0e+17 cm-3
segregation coefficient        0.35
phosphorus atomic fraction     1.829e-06
phosphorus lowering            0.559 mK
shear modulus                  55 GPa
Burgers vector                 0.384 nm
Taylor coefficient             0.3
largest Schmid factor          0.408
resolved shear stress          4.08 MPa
Taylor dislocation density     4.2e+07 cm-2
dislocation energy             2225 J/m3
dislocation lowering           0.91 mK
checks complete
```
